**Normal stress and the silicon oxidation reaction at 900 °C**

The program evaluates the reaction factor \(r=e^{-pV/k_BT}\), where \(p\) is the compressive stress normal to the interface, \(V\) the activation volume and \(k_BT\) the thermal energy. For 1 GPa and 0.0125 nm³ it prints \(r=0.4622\). It asserts that the stress work integrated over a sphere agrees with the tensor contraction. For a cubic model barrier, it asserts that the transition-state ratio lies within 1 percent of the exponential law and the diffusive-escape ratio within 2 percent; the printed ratios are 0.4598 and 0.4629. It also compares the growth law with a discretized diffusion problem, and the growth and relaxation times with integrated differential equations. For a 100 nm oxide with the assumed steam-oxidation constants, the growth-rate factor is 0.534 when the reaction alone is stressed. The remaining output shows the sensitivity to activation volume and temperature, and the effects of isotropic activation, slower diffusion and stress relaxation for rough assumed parameters.

## Program and output

```python
"""
Result under test: a compressive stress p normal to the Si/SiO2 interface
changes the oxidation reaction constant by exp(-p V / kT), where V is the
activation volume for expansion along the normal. For p = 1 GPa,
V = 0.0125 nm^3 and 900 C the factor is about 0.46.
Symbols: kT thermal energy (eV); E reaction barrier (eV); s reduced reaction
coordinate (well at 0, saddle at 1); A, B linear-parabolic growth constants;
x oxide thickness (nm); r, f stress factors of reaction and diffusion.
Energies are in eV, lengths in nm, stresses in GPa unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

GPA_NM3 = 1e9 * 1e-27 / const.e          # one GPa nm^3 expressed in eV
KB = const.k / const.e                   # eV/K

celsius = 900.0
temperature = celsius + const.zero_Celsius
kT = KB * temperature
p = 1.0
V = 0.0125
E = 2.0


def stress_factor(pressure, volume, temp=temperature):
    return np.exp(-pressure * volume * GPA_NM3 / (KB * temp))


work = p * V * GPA_NM3
r = stress_factor(p, V)
assert abs(r - 0.46) < 0.005


# Work against stress: surface integral on a sphere versus tensor contraction
def barrier_rise_surface(stress, activation_tensor):
    radius = 1.0
    strain = activation_tensor / (4 * np.pi * radius**3 / 3)
    cosines, weights = np.polynomial.legendre.leggauss(12)
    total = 0.0
    for c, w in zip(cosines, weights):
        for phi in 2 * np.pi * np.arange(24) / 24:
            sine = np.sqrt(1 - c * c)
            n = np.array([sine * np.cos(phi), sine * np.sin(phi), c])
            traction = stress @ n
            displacement = strain @ (radius * n)
            total += w * 2 * np.pi / 24 * radius**2 * traction @ displacement
    return -total * GPA_NM3


uniaxial = np.diag([0.0, 0.0, -p])
normal_rise = barrier_rise_surface(uniaxial, np.diag([0.0, 0.0, V]))
isotropic_rise = barrier_rise_surface(uniaxial, np.eye(3) * V / 3)
general_stress = np.array([[-0.4, 0.2, 0.1], [0.2, 0.3, -0.5], [0.1, -0.5, -1.0]])
general_volume = V * np.array([[0.2, 0.1, 0.0], [0.1, -0.1, 0.3], [0.0, 0.3, 0.9]])
general_rise = barrier_rise_surface(general_stress, general_volume)
contraction = -np.sum(general_stress * general_volume) * GPA_NM3
assert abs(general_rise - contraction) < 1e-12
assert abs(normal_rise - work) < 1e-12
assert abs(isotropic_rise - work / 3) < 1e-12
r_isotropic = np.exp(-isotropic_rise / kT)


# Transition-state rate for a cubic barrier carrying a linear load (eV per unit s)
def energy(s, load):
    return E * (3 * s**2 - 2 * s**3) + load * s


def saddle(load):
    return 0.5 * (1 + np.sqrt(1 + 2 * load / (3 * E)))


def well_integral(load, power=0):
    return quad(lambda s: s**power * np.exp(-energy(s, load) / kT),
                -1.0, saddle(load), points=[0.0],
                epsabs=1e-13, epsrel=1e-12, limit=200)[0]


def log_rate(load):
    return -energy(saddle(load), load) / kT - np.log(well_integral(load))


mean_s = well_integral(0.0, 1) / well_integral(0.0)
variance_s = well_integral(0.0, 2) / well_integral(0.0) - mean_s**2
# saddle-to-well volume chosen so that saddle minus thermal mean equals V
model_volume = V / (1 - mean_s)


def load_at(pressure):
    return pressure * model_volume * GPA_NM3


step = 0.01
slope = (log_rate(load_at(step)) - log_rate(load_at(-step))) / (2 * step)
volume_from_slope = -kT * slope / GPA_NM3
assert abs(volume_from_slope / V - 1) < 1e-4

log_ratio_tst = log_rate(load_at(p)) - log_rate(0.0)
r_tst = np.exp(log_ratio_tst)
second_order = -load_at(p)**2 / (2 * kT) * (1 / (6 * E) + variance_s / kT)
assert abs(log_ratio_tst - (-work / kT + second_order)) < 5e-4
# the linear law omits the second-order term, here below one percent
assert abs(r_tst / r - 1) < 0.01


# Diffusive escape over the same barrier, with no transition-state assumption
def passage_time(load):
    s = np.linspace(-0.8, 1.6, 24001)
    u = energy(s, load) / kT
    inner = cumulative_trapezoid(np.exp(-u), s, initial=0.0)
    start = s >= 0
    return trapezoid(np.exp(u[start]) * inner[start], s[start])


r_escape = passage_time(0.0) / passage_time(load_at(p))
# the crossing point has a thermal spread, which shifts V by about one percent
assert abs(r_escape / r - 1) < 0.02

# Equivalent quantities
p_half = kT * np.log(2) / V / GPA_NM3
p_half_root = brentq(lambda q: stress_factor(q, V) - 0.5, 0.0, 5.0)
assert abs(p_half - p_half_root) < 1e-9
T_equal = temperature / (1 + work / E)
T_root = brentq(lambda t: np.exp(-E / (KB * t) + E / kT) - r, 900.0, temperature)
assert abs(T_equal - T_root) < 1e-6

# Volume gained when one Si atom becomes one SiO2 unit
lattice = 0.543
density = 2.2
volume_si = lattice**3 / 8
molar_mass = 28.085 + 2 * 15.999
volume_oxide = molar_mass / density / const.N_A * 1e21
expansion = volume_oxide - volume_si

# Growth: diffusion and reaction in series
B = 1.8e5
linear_rate = 300.0
A = B / linear_rate
x = 100.0


def growth_rate(thickness, reaction=1.0, diffusion=1.0):
    return 1 / (A / (B * reaction) + 2 * thickness / (B * diffusion))


def growth_rate_grid(thickness, reaction, diffusion):
    cells = 60
    h = thickness / cells
    D_over_k0 = A / 2 * diffusion
    matrix = np.zeros((cells + 1, cells + 1))
    source = np.zeros(cells + 1)
    matrix[0, 0] = source[0] = 1.0
    for i in range(1, cells):
        matrix[i, i - 1:i + 2] = [1.0, -2.0, 1.0]
    matrix[cells, cells - 1] = D_over_k0 / h
    matrix[cells, cells] = -D_over_k0 / h - reaction
    concentration = np.linalg.solve(matrix, source)
    return linear_rate * reaction * concentration[-1]


V_D = 0.075
p_mean = 0.1
f = stress_factor(p_mean, V_D)
for pair in [(1.0, 1.0), (r, 1.0), (r, f)]:
    assert abs(growth_rate_grid(x, *pair) / growth_rate(x, *pair) - 1) < 1e-8
v_free = growth_rate(x)
v_stress = growth_rate(x, r)
v_both = growth_rate(x, r, f)


def growth_time(reaction):
    return (x**2 + A * x / reaction) / B


for factor in (1.0, r):
    end = growth_time(factor)
    path = solve_ivp(lambda t, y: [growth_rate(y[0], factor)], (0, end), [0.0],
                     rtol=1e-9, atol=1e-9)
    assert abs(path.y[0, -1] - x) < 1e-4

# Stress relaxation by Eyring flow at fixed total strain
viscosity = 1e15
shear_modulus = 30.0
V_shear = 0.3
tau_start = p / 2                        # largest shear under uniaxial stress
tau_c = 2 * kT / (V_shear * GPA_NM3)
maxwell_time = viscosity / (shear_modulus * 1e9)
half_time = maxwell_time * np.log(np.tanh(tau_start / (2 * tau_c))
                                  / np.tanh(tau_start / (4 * tau_c)))
decay = solve_ivp(lambda t, y: [-tau_c / maxwell_time * np.sinh(y[0] / tau_c)],
                  (0, half_time), [tau_start], rtol=1e-9, atol=1e-11)
assert abs(decay.y[0, -1] - tau_start / 2) < 1e-6

print(f"temperature: {temperature:.2f} K")
print(f"normal compressive stress p: {p:.2f} GPa")
print(f"activation volume V: {V:.4f} nm^3")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"barrier rise pV: {work:.5f} eV")
print(f"exponent pV/kT: {work / kT:.4f}")
print(f"reaction factor exp(-pV/kT): {r:.4f}")
print(f"stress that halves the reaction constant: {p_half:.3f} GPa")
print(f"assumed stress-free barrier E: {E:.2f} eV")
print(f"equivalent cooling without stress: {temperature - T_equal:.1f} K")
print(f"model barrier, activation volume from slope: {volume_from_slope:.6f} nm^3")
print(f"model barrier, transition-state factor: {r_tst:.4f}")
print(f"model barrier, second-order term in ln k: {second_order:.5f}")
print(f"model barrier, diffusive escape factor: {r_escape:.4f}")
print(f"Si lattice constant used: {lattice:.3f} nm")
print(f"oxide density used: {density:.2f} g/cm^3")
print(f"volume per Si atom in silicon: {volume_si:.5f} nm^3")
print(f"volume per SiO2 unit in oxide: {volume_oxide:.5f} nm^3")
print(f"volume gain per Si atom: {expansion:.5f} nm^3")
print(f"half of that gain: {expansion / 2:.5f} nm^3")
print(f"parabolic constant B: {B:.0f} nm^2/h")
print(f"linear constant B/A: {linear_rate:.0f} nm/h")
print(f"length A: {A:.0f} nm")
print(f"oxide thickness x: {x:.0f} nm")
print(f"growth rate without stress: {v_free:.1f} nm/h")
print(f"growth rate, reaction stressed: {v_stress:.1f} nm/h")
print(f"growth-rate factor, reaction stressed: {v_stress / v_free:.4f}")
print(f"time to grow x without stress: {growth_time(1.0) * 60:.1f} min")
print(f"time to grow x at constant stress: {growth_time(r) * 60:.1f} min")
for volume in (0.8 * V, 1.2 * V):
    print(f"reaction factor for V = {volume:.4f} nm^3: {stress_factor(p, volume):.4f}")
for c in (800.0, 1000.0):
    value = stress_factor(p, V, c + const.zero_Celsius)
    print(f"reaction factor at {c:.0f} C: {value:.4f}")
print(f"reaction factor, isotropic activation: {r_isotropic:.4f}")
print(f"assumed mean oxide pressure: {p_mean:.2f} GPa")
print(f"assumed diffusion activation volume: {V_D:.3f} nm^3")
print(f"diffusion factor f: {f:.4f}")
print(f"growth-rate factor, both stressed: {v_both / v_free:.4f}")
print(f"assumed low-stress viscosity: {viscosity:.1e} Pa s")
print(f"assumed shear modulus: {shear_modulus:.0f} GPa")
print(f"assumed flow activation volume: {V_shear:.2f} nm^3")
print(f"initial shear stress: {tau_start:.2f} GPa")
print(f"Eyring stress scale: {tau_c:.4f} GPa")
print(f"low-stress Maxwell time: {maxwell_time / 60:.0f} min")
print(f"time for shear stress to halve: {half_time / 60:.1f} min")
print("finished without a failed check")
```

It prints:

```
temperature: 1173.15 K
normal compressive stress p: 1.00 GPa
activation volume V: 0.0125 nm^3
thermal energy kT: 0.10109 eV
barrier rise pV: 0.07802 eV
exponent pV/kT: 0.7717
reaction factor exp(-pV/kT): 0.4622
stress that halves the reaction constant: 0.898 GPa
assumed stress-free barrier E: 2.00 eV
equivalent cooling without stress: 44.0 K
model barrier, activation volume from slope: 0.012500 nm^3
model barrier, transition-state factor: 0.4598
model barrier, second-order term in ln k: -0.00520
model barrier, diffusive escape factor: 0.4629
Si lattice constant used: 0.543 nm
oxide density used: 2.20 g/cm^3
volume per Si atom in silicon: 0.02001 nm^3
volume per SiO2 unit in oxide: 0.04535 nm^3
volume gain per Si atom: 0.02534 nm^3
half of that gain: 0.01267 nm^3
parabolic constant B: 180000 nm^2/h
linear constant B/A: 300 nm/h
length A: 600 nm
oxide thickness x: 100 nm
growth rate without stress: 225.0 nm/h
growth rate, reaction stressed: 120.2 nm/h
growth-rate factor, reaction stressed: 0.5340
time to grow x without stress: 23.3 min
time to grow x at constant stress: 46.6 min
reaction factor for V = 0.0100 nm^3: 0.5393
reaction factor for V = 0.0150 nm^3: 0.3961
reaction factor at 800 C: 0.4301
reaction factor at 1000 C: 0.4911
reaction factor, isotropic activation: 0.7732
assumed mean oxide pressure: 0.10 GPa
assumed diffusion activation volume: 0.075 nm^3
diffusion factor f: 0.6294
growth-rate factor, both stressed: 0.4951
assumed low-stress viscosity: 1.0e+15 Pa s
assumed shear modulus: 30 GPa
assumed flow activation volume: 0.30 nm^3
initial shear stress: 0.50 GPa
Eyring stress scale: 0.1080 GPa
low-stress Maxwell time: 556 min
time for shear stress to halve: 99.2 min
finished without a failed check
```
